\section*{Squared-cosine torsional law for beta-silyl cation stabilisation}

\section{Torsional dependence of $\beta$-silyl stabilisation}

If the stabilisation of a carbocation by a $\beta$-silyl group is treated as a fixed substituent constant, a cation whose C--Si bond lies in the nodal plane of the empty orbital is credited with hyperconjugative help that this bond cannot give. A second error follows if the torsional preference is taken as the full donor strength of the C--Si bond. When that bond turns away from the empty orbital, C--H bonds on the same carbon turn towards it, and the preference measures a difference between donors. Both errors are removed by finding how the coupling depends on angle and then summing over the donors.

\subsection{Geometry and overlap}

Consider $\mathrm{R_3Si{-}CH_2{-}CH_2^+}$ with a planar cation centre $\mathrm C_\alpha$ at the origin and $\mathrm C_\beta$ at distance $R$ on the positive $z$ axis. The empty orbital $p$ points along $x$, and the two hydrogens on $\mathrm C_\alpha$ lie in the $yz$ plane. Let $\alpha$ be the angle $\mathrm C_\alpha$--$\mathrm C_\beta$--Si, and let $\theta$ be the angle between the $p$ axis and the plane of these three atoms. The unit vector from $\mathrm C_\beta$ to Si is
\begin{equation}
\mathbf b=(\sin\alpha\cos\theta,\ \sin\alpha\sin\theta,\ -\cos\alpha).
\label{eq:b}
\end{equation}
At $\theta=0$ the C--Si bond is eclipsed with a lobe of $p$; at $\theta=90^\circ$ it lies in the nodal plane. The dihedral angle $\omega$ from Si to a hydrogen on $\mathrm C_\alpha$ differs from $\theta$ by $90^\circ$, so a $\cos^2\theta$ law becomes $\sin^2\omega$ in that convention.

Let $\sigma$ be a C--Si bond orbital that is even under reflection in the plane $\mathrm C_\alpha\mathrm C_\beta\mathrm{Si}$. Resolve the $p$ orbital into a part $p_\parallel$ in this plane and a part $p_\perp$ normal to it:
\begin{equation}
p=\cos\theta\,p_\parallel+\sin\theta\,p_\perp ,
\label{eq:resolve}
\end{equation}
where the sign of $p_\perp$ is chosen to make the second coefficient positive for small positive $\theta$. The product $p_\perp\sigma$ is odd under the reflection, so its integral vanishes. Hence
\begin{equation}
S(\theta)=\langle p|\sigma\rangle=S_0\cos\theta,\qquad
S_0=\langle p_\parallel|\sigma\rangle .
\label{eq:S}
\end{equation}
Since $\sigma$ turns rigidly with the silyl group, $S_0$ does not depend on $\theta$. Given the stated symmetry, \eqref{eq:S} involves no small-angle or weak-coupling approximation.

To see what $S_0$ contains, build $\sigma$ from two $sp^3$ hybrids pointing at each other,
\begin{align}
\sigma&=N(c_{\rm C}h_{\rm C}+c_{\rm Si}h_{\rm Si}),\label{eq:bond}\\
h_{\rm C}&=\tfrac12 s_{\rm C}+\tfrac{\sqrt3}{2}p_{b,\rm C},\qquad
h_{\rm Si}=\tfrac12 s_{\rm Si}-\tfrac{\sqrt3}{2}p_{b,\rm Si}.\nonumber
\end{align}
Here $p_b$ points along $\mathbf b$, and $N$ normalises $\sigma$, including the overlap of the hybrids. On $\mathrm C_\beta$, the $s$ function has no overlap with $p$, because $\mathrm C_\beta$ lies in the nodal plane of $p$. The function $p_{b,\rm C}$ contributes through its $x$ component, $b_x=\sin\alpha\cos\theta$, times the parallel overlap $\Pi_{\rm CC}$ of two carbon $p$ orbitals.

Silicon, at distance $r$ from $\mathrm C_\beta$, also overlaps with $p$ directly. Its position is $R\hat{\mathbf z}+r\mathbf b=d\,\mathbf u$, with $\mathbf u$ a unit vector. Therefore
\begin{equation}
u_x=\frac rd\sin\alpha\cos\theta,\qquad
g\equiv\mathbf b\cdot\mathbf u=\frac{r-R\cos\alpha}{d}.
\label{eq:u}
\end{equation}
Resolve both $p$ functions along and across $\mathbf u$. The parts along $\mathbf u$ contribute $u_xg\,\Sigma$, where $\Sigma$ is the overlap of two $p$ functions that both point along $\mathbf u$. The scalar product of the parts across $\mathbf u$ is $b_x-u_xg$, which multiplies the sideways overlap $\Pi$. With $T$ the overlap of a carbon $p$ function pointing at silicon with the silicon $s$ function, the sum is
\begin{align}
S_0=N\sin\alpha\Big\{&\tfrac{\sqrt3}{2}c_{\rm C}\Pi_{\rm CC}
+c_{\rm Si}\Big[\frac{r}{2d}T\nonumber\\
&-\tfrac{\sqrt3}{2}\Big(\frac{rg}{d}\Sigma+
\Big(1-\frac{rg}{d}\Big)\Pi\Big)\Big]\Big\}.
\label{eq:S0}
\end{align}
Every term carried the same factor $\cos\theta$, because both $b_x$ and $u_x$ do. The direct silicon contribution therefore changes the size of the overlap but not its angular form.

\subsection{From overlap to coupling}

The energy depends on a Hamiltonian matrix element as well as on an overlap. Let $H$ be an effective one-electron Hamiltonian, $\varepsilon_\sigma$ and $\varepsilon_p$ the diagonal energies of the normalised orbitals, and $H_{12}=\langle\sigma|H|p\rangle$. The reflection argument cannot simply be repeated: at a general $\theta$ the hydrogens on $\mathrm C_\alpha$ break the mirror symmetry of $H$.

A weaker statement does hold. A half turn of the planar cation centre about the C--C axis restores the nuclear framework but reverses $p$. With a mean field that shares the symmetry of the framework, $H_{12}(\theta+180^\circ)=-H_{12}(\theta)$. The conformations $\theta$ and $-\theta$ are mirror images, provided that the plane $\mathrm C_\alpha\mathrm C_\beta\mathrm{Si}$ is a mirror plane of the silyl group, so $H_{12}(-\theta)=H_{12}(\theta)$. The second relation leaves cosines in the Fourier series, and the first leaves odd multiples of the angle:
\begin{equation}
H_{12}(\theta)=h_1\cos\theta+h_3\cos3\theta+\cdots .
\label{eq:fourier}
\end{equation}
Every term vanishes at $90^\circ$. Keeping the first is an approximation: the variation of the potential with torsion is taken to have little effect on the coupling. The diagonal energies can vary too, but under the half turn they contain even harmonics; here they are taken as constant.

The energies $E$ of the two-orbital problem satisfy
\begin{equation}
(\varepsilon_\sigma-E)(\varepsilon_p-E)=(H_{12}-ES)^2 .
\label{eq:secular}
\end{equation}
Write the lower root as $E=\varepsilon_\sigma-x$ and define
\begin{equation}
\Delta=\varepsilon_p-\varepsilon_\sigma>0,\qquad
K=H_{12}-\varepsilon_\sigma S .
\label{eq:K}
\end{equation}
Then $\varepsilon_\sigma-E=x$, $\varepsilon_p-E=\Delta+x$ and $H_{12}-ES=K+xS$, so that
\begin{equation}
x(\Delta+x)=(K+xS)^2 .
\label{eq:x}
\end{equation}
Let $K/\Delta$ and $S$ be small and of the same order. The leading solution is $x=K^2/\Delta$. Inserting it in the remaining terms gives
\begin{equation}
x=\frac{K^2}{\Delta}+\frac{2K^3S}{\Delta^2}-\frac{K^4}{\Delta^3}+\cdots .
\label{eq:xexp}
\end{equation}
The bond orbital holds two electrons and $p$ is empty, so the energy falls by $2x$. Because $S$ and the leading part of $H_{12}$ are proportional to $\cos\theta$, so is $K$, with $K=K_0\cos\theta$. The stabilisation by the C--Si bond alone is therefore
\begin{equation}
D_{\rm Si}(\theta)=A_{\rm Si}\cos^2\theta,\qquad
A_{\rm Si}=\frac{2K_0^2}{\Delta}.
\label{eq:single}
\end{equation}
One cosine comes from each of the two couplings in second-order perturbation theory: from the bond orbital to $p$, and back. Reversing a phase changes the sign of $K$ but not the energy. Both next terms in \eqref{eq:xexp} vary as $\cos^4\theta$, so overlap does not disturb the law at leading order.

\subsection{The other bonds on the same carbon}

The two C--H bonds on $\mathrm C_\beta$ are donors at $\theta+120^\circ$ and $\theta-120^\circ$. Take the three bond orbitals as mutually orthogonal and without direct coupling. Donor $i$, with coupling $K_i$ and gap $\Delta_i$, is then lowered by $K_i^2/\Delta_i$ in second order. The two C--H orbitals have equal energies and can mix through $p$, but both are filled, and the sum of their shifts is the trace of a $2\times2$ matrix, which mixing leaves unchanged. Thus
\begin{equation}
D(\theta)=A_{\rm Si}\cos^2\theta+A_{\rm H}
\big[\cos^2(\theta+120^\circ)+\cos^2(\theta-120^\circ)\big].
\label{eq:three}
\end{equation}
Using $\cos^2y=(1+\cos2y)/2$, the bracket becomes
\begin{align}
1+\tfrac12\big[\cos(2\theta+240^\circ)&+\cos(2\theta-240^\circ)\big]
=1+\cos2\theta\cos240^\circ\nonumber\\
&=1-\tfrac12\cos2\theta=\tfrac32-\cos^2\theta .
\label{eq:trig}
\end{align}
The total is
\begin{equation}
D(\theta)=\tfrac32A_{\rm H}+(A_{\rm Si}-A_{\rm H})\cos^2\theta .
\label{eq:main}
\end{equation}

The squared cosine survives, but its amplitude is $A_{\rm Si}-A_{\rm H}$. At $\theta=90^\circ$ the C--Si bond contributes nothing, while each C--H bond stands $30^\circ$ from the $p$ axis and contributes $\tfrac34A_{\rm H}$. At $\theta=0$ each C--H bond still contributes $\tfrac14A_{\rm H}$. If the three donors are equal, the torsional term disappears although the stabilisation does not. If silicon is replaced by a group whose bond is a poorer donor than C--H, the amplitude changes sign and hyperconjugation alone favours placing that bond in the nodal plane.

\subsection{Stronger coupling}

The first departure from the law can be found when all donors have the same gap $\Delta$ and the orbitals are orthogonal. The empty orbital then couples to a single normalised combination of the donors, with squared coupling
\begin{equation}
W(\theta)=\sum_iK_i^2=W_{90}+w\cos^2\theta ,
\label{eq:W}
\end{equation}
where, by \eqref{eq:trig}, $W_{90}=\tfrac32K_{\rm H}^2$ and $w=K_0^2-K_{\rm H}^2$. Here $K_{\rm H}$ is the coupling of one aligned C--H bond. The other two donor combinations are unshifted. With donor energy zero, the lower root is $\tfrac12(\Delta-\sqrt{\Delta^2+4W})$, and two electrons give
\begin{equation}
D=\sqrt{\Delta^2+4W}-\Delta=\frac{2W}{\Delta}-\frac{2W^2}{\Delta^3}+\cdots .
\label{eq:strong}
\end{equation}
At $45^\circ$ the squared-cosine law predicts the mean of the end values. The linear term in \eqref{eq:strong} obeys this. For the quadratic term,
\begin{equation}
\Big(W_{90}+\frac w2\Big)^2-\frac{W_{90}^2+(W_{90}+w)^2}{2}=-\frac{w^2}{4},
\label{eq:mid}
\end{equation}
so $D(45^\circ)$ exceeds the mean by $w^2/(2\Delta^3)$. Relative to the leading amplitude $2w/\Delta$, the excess is $w/(4\Delta^2)$. For $w>0$, stronger coupling thus broadens the maximum at $\theta=0$: the first degrees of rotation cost less than the law predicts.

\subsection{A computed cation}

The example is $\mathrm{H_3Si{-}CH_2{-}CH_2^+}$ in restricted Hartree--Fock theory with the 6-31G(d) basis. Bond lengths are held at the round values C--C 1.45, C--Si 1.90, C--H 1.09 and Si--H 1.48~\AA, and $\alpha$ is $109.47^\circ$. Rotation is rigid, from $0^\circ$ to $90^\circ$ in steps of $15^\circ$.

For the overlap, the hybrids are built from minimal STO-3G functions with chosen weights $c_{\rm C}=0.8$ and $c_{\rm Si}=0.6$. Equation \eqref{eq:S0} gives $0.1029$ from carbon and $0.0374$ from silicon, hence $S_0=0.1403$. For this choice of bond orbital, about a quarter of the overlap is direct contact between silicon and $\mathrm C_\alpha$, across 2.75~\AA.

The stabilisation is obtained without assuming an angular law. At each angle the energy is computed twice: with the full basis, and with the four functions on $\mathrm C_\alpha$ that are odd in the cation plane (two $p$ and two $d$) removed. The orbitals are made self-consistent both times. Removing functions cannot lower the variational minimum, and the rise in energy is $D(\theta)$. Table~\ref{tab:D} compares it with \eqref{eq:main}, whose two constants are fixed by the end points. It also gives the total energy $E$ relative to $\theta=0$.

\begin{table}[h]
\centering
\caption{Stabilisation and relative total energy, in kJ/mol.}
\label{tab:D}
\begin{tabular}{rrrr}
$\theta$ & $D$ & $D$ from \eqref{eq:main} & $E$\\ \hline
$0^\circ$ & 103.8 & 103.8 & 0.0\\
$30^\circ$ & 92.0 & 90.3 & 15.2\\
$45^\circ$ & 79.2 & 76.8 & 31.5\\
$60^\circ$ & 65.2 & 63.3 & 49.2\\
$90^\circ$ & 49.8 & 49.8 & 68.8
\end{tabular}
\end{table}

The amplitude is
\begin{equation}
A_{\rm Si}-A_{\rm H}=103.8-49.8=54.0\ \text{kJ/mol}\quad(12.9\ \text{kcal/mol}).
\label{eq:amp}
\end{equation}
This number belongs to the 6-31G(d) basis; in larger bases it falls by up to 9~kJ/mol, as detailed in the last subsection. If the donors are additive, as in \eqref{eq:main}, the value at $90^\circ$ gives $A_{\rm H}=49.8/1.5=33.2$~kJ/mol, and the value at $0^\circ$ gives $A_{\rm Si}=103.8-33.2/2=87.2$~kJ/mol. On this division, reading the amplitude as the strength of the C--Si donor would miss more than a third of it. Direct coupling between the bonds, neglected in \eqref{eq:main}, would keep the angular form at second order but change the division, so the two separate values rest on the assumption of additivity.

The ethyl cation, treated in the same way with hydrogen in place of silyl, has three equal donors. Its $D$ is 53.0~kJ/mol at $0^\circ$, $15^\circ$ and $30^\circ$, with a spread of 0.02~kJ/mol, as the cancellation in \eqref{eq:trig} requires. Symmetry alone already excludes every harmonic below $\cos6\theta$ here, so the constancy does not test whether the donors are additive. The ethyl cation gives $A_{\rm H}=35.4$~kJ/mol, within 7\% of the value from the silyl cation, so in this basis the C--H contribution carries over fairly well between the two.

At the computed angles, the largest deviation of $D$ from the law is 4.4\% of the amplitude, at $45^\circ$. It is positive, the sign found after \eqref{eq:mid}. Its size, however, is not explained by the two-orbital model with the parameters below, which gives an excess of only about 0.1\%. The cause of the larger excess was not determined.

\subsection{What the orbital parameters do and do not show}

The coupling can be examined in the molecule itself. The minimal-basis bond orbital is projected onto the occupied space of the calculation with deleted functions. The minimal $p$ orbital is made orthogonal to that space, and $K$ is the matrix element of the Fock operator between the two. Its magnitude falls from 1.606~eV at $0^\circ$ to 1.137~eV at $45^\circ$ and zero at $90^\circ$. At the computed angles $K/K_0$ differs from $\cos\theta$ by at most 0.0013, so the higher terms of \eqref{eq:fourier} are small here. The gap between these two constructed orbitals changes by about 1\%, from 27.2 to 26.9~eV.

These parameters do not reproduce the strength of the effect. Equation \eqref{eq:single} gives
\begin{equation}
\frac{2(1.606\ \text{eV})^2}{27.22\ \text{eV}}=0.190\ \text{eV}=18.3\ \text{kJ/mol},
\label{eq:estimate}
\end{equation}
about one fifth of the 87.2~kJ/mol inferred from deletion. The two numbers answer different questions. The estimate uses one $p$ function of fixed shape and frozen orbitals, whereas the full calculation restores four functions and lets all orbitals relax. Moreover, the projected bond orbital was not made orthogonal to the atomic cores. About 5\% of its weight lies in core orbitals; projecting onto the valence orbitals alone lowers the gap at $0^\circ$ to 18.9~eV and raises the estimate to 27.6~kJ/mol, still about a third of 87.2. Its diagonal energy is not an orbital eigenvalue, so neither gap should be read as the energy needed to move an electron from the bond to the $p$ orbital. The shares of the remaining causes were not separated. The orbital analysis supports the angular form of the coupling for this constructed bond orbital, which turns with the silyl group; the amplitude has to come from the energies.

\subsection{Torsional energy and limits of the model}

The total energy rises by 68.8~kJ/mol (16.4~kcal/mol) between $0^\circ$ and $90^\circ$. Of this, 54.0~kJ/mol is the change in $D$, and 14.8~kJ/mol remains when the odd functions on $\mathrm C_\alpha$ are deleted. The remainder contains whatever else varies with torsion, such as electrostatic and steric terms, and was not resolved further. The division also depends on the basis and on which functions are deleted. The Hartree--Fock barrier hardly moves, to 68.3~kJ/mol in cc-pVDZ and 68.5 in def2-TZVP, but the change in $D$ falls to 48.7 and 45.5~kJ/mol (ten odd functions deleted in the latter), the remainder rises to 19.6 and 23.0, and $A_{\rm Si}$ becomes 84.6 and 75.8. The amplitude and the separate donor strengths are therefore defined only to within about 10~kJ/mol.

Symmetry allows the total energy the harmonics $\cos2\theta$, $\cos4\theta$, $\cos6\theta$ and so on. A least-squares fit to the seven angles gives coefficients $-34.3$, $1.5$ and $-0.1$~kJ/mol for these three. The squared-cosine law is the statement that the first dominates, and in this Hartree--Fock calculation the second is 4\% of it.

At the one correlated level tried, electron correlation changes the height of the barrier by more than the neglected harmonics change its Hartree--Fock shape. Second-order M\o ller--Plesset theory at the same two geometries raises the barrier from 68.8 to 90.3~kJ/mol, by about 31\%; in def2-TZVP with frozen cores it is 89.6~kJ/mol.

The rigid model also forbids silicon to lean towards $\mathrm C_\alpha$. With all bond lengths fixed and the two C--H bonds on $\mathrm C_\beta$ held in place, so that the Si--$\mathrm C_\beta$--H angles open, closing $\alpha$ to $100^\circ$ costs, in Hartree--Fock theory, 8.2~kJ/mol at $\theta=0$ and 23.5~kJ/mol at $\theta=90^\circ$. The barrier at this fixed angle is therefore $68.8+23.5-8.2=84.1$~kJ/mol. Second-order M\o ller--Plesset theory lowers the two costs to 3.0 and 20.4~kJ/mol. Closing to $100^\circ$ is uphill in this restricted motion, but much cheaper when the bond faces the empty orbital. The restriction is severe: an unoptimised symmetric bridged structure, with C--C 1.37~\AA\ and both C--Si distances 2.3~\AA, already lies 45~kJ/mol (Hartree--Fock) and 74~kJ/mol (second order) below the rigid geometry at $\theta=0$. The rigid geometry is thus far from the minimum of this cation, and the barriers above are not those of the free cation. In a bridged structure silicon is bound to both carbons, and a separate C--Si bond orbital beside an empty $p$ orbital is no longer a suitable starting point.

Alkyl groups on silicon, solvent and counterions are not included, so the energies above belong to the isolated model cation. For a related cation held at a known torsion, \eqref{eq:main} still gives a first estimate of the angular factor, provided that the other two bonds on $\mathrm C_\beta$ are equal donors, the rest of the structure changes little with angle and silicon does not bridge. Unequal donors add a term in $\sin2\theta$, which shifts the angle of greatest stabilisation. The amplitude must be determined for that cation.
